**Umbrella integration tested on a quartic double well**

The program treats the free energy $A(x)=h(x^2/a^2-1)^2$ with harmonic biases of force constant $K$ and centre $c$. Each window, with mean $m$ and variance $s$, gives the line $F(x)=kT(x-m)/s-K(x-c)$. The program asserts that this line agrees with an independent polynomial fit of $A'$ weighted with the biased density, and that its error follows the closed expression in the central moments. It also asserts that the finer set of windows has the smaller largest force error and gives the barrier to within 2 %. For stiff biases it asserts that doubling $K$ roughly halves the error at a single window mean and reduces the combined error by more than a factor of four; the output shows factors of 2.02 and 6.47. The barrier errors are −0.16 % with 17 windows and −0.27 % with 33, so the smaller force error does not bring the better barrier here. A last assertion confirms that the central window has one peak for $K=0.1$ hartree/bohr² and two for $K=0.03$ hartree/bohr². All moments come from quadrature, so statistical noise is left out.

## Check in Python

```python
# Umbrella integration on the quartic free energy A(x) = h (x^2/a^2 - 1)^2.
# Result under test: replacing each biased window density P by a Gaussian of
# equal mean m and variance s gives the line
#     F(x) = kT (x - m)/s - K (x - c),
# which is the P-weighted least-squares line through the exact gradient A'(x).
# Its error is a closed expression in the central moments mu3, mu4 of P, and
# the part of order 1/K cancels when densely overlapping windows are combined.
# K: bias force constant, c: bias centre, kT: thermal energy.
# Units: hartree and bohr. Moments come from quadrature (infinite sampling).
import numpy as np
from scipy import constants
from scipy.integrate import simpson

hartree_joule = constants.physical_constants["Hartree energy"][0]
temperature = 300.0
kT = constants.k * temperature / hartree_joule
to_kj_mol = hartree_joule * constants.N_A / 1000.0
h, a = 0.01, 1.0
grid = np.linspace(-3.0, 3.0, 6001)


def free_energy(x):
    return h * (x**2 / a**2 - 1.0)**2


def gradient(x):
    return 4.0 * h * x / a**2 * (x**2 / a**2 - 1.0)


def third_derivative(x):
    return 24.0 * h * x / a**4


fourth_derivative = 24.0 * h / a**4


def window_weights(K, c):
    """Normalized biased probabilities on the quadrature grid."""
    energy = free_energy(grid) + 0.5 * K * (grid - c)**2
    weights = np.exp(-(energy - energy.min()) / kT)
    return weights / weights.sum()


def window_moments(K, c):
    """Mean, variance, third and fourth central moments."""
    p = window_weights(K, c)
    m = np.sum(p * grid)
    y = grid - m
    return m, np.sum(p * y**2), np.sum(p * y**3), np.sum(p * y**4)


def umbrella_line(x, K, c, m, s):
    return kT * (x - m) / s - K * (x - c)


def combined_force(x, K, centres):
    """Gaussian-weighted average of the window lines, equal sample numbers."""
    numerator = np.zeros_like(x)
    denominator = np.zeros_like(x)
    for c in centres:
        m, s, _, _ = window_moments(K, c)
        gauss = np.exp(-0.5 * (x - m)**2 / s) / np.sqrt(2.0 * np.pi * s)
        numerator += gauss * umbrella_line(x, K, c, m, s)
        denominator += gauss
    return numerator / denominator


# The coded derivatives agree with finite differences.
probe = np.linspace(-1.5, 1.5, 13)
d = 1e-4
fd = (free_energy(probe + d) - free_energy(probe - d)) / (2 * d)
assert np.allclose(fd, gradient(probe), atol=1e-8)
d = 1e-2
fd = (gradient(probe + d) - 2 * gradient(probe) + gradient(probe - d)) / d**2
assert np.allclose(fd, third_derivative(probe), atol=1e-9)
fd = (third_derivative(probe + d) - third_derivative(probe - d)) / (2 * d)
assert np.allclose(fd, fourth_derivative, atol=1e-9)

# Regression property and closed error, for normal and soft bias.
K_main, K_soft = 0.1, 0.03
coarse = np.linspace(-1.6, 1.6, 17)
fine = np.linspace(-1.6, 1.6, 33)
fit_deviation = 0.0
for K in (K_main, K_soft):
    for c in coarse:
        p = window_weights(K, c)
        m, s, mu3, mu4 = window_moments(K, c)
        fit = np.polyfit(grid - m, gradient(grid), 1, w=np.sqrt(p))
        fit_deviation = max(fit_deviation, abs(fit[0] - (kT / s - K)),
                            abs(fit[1] - umbrella_line(m, K, c, m, s)))
        y = np.linspace(-0.4, 0.4, 9)
        direct = gradient(m + y) - umbrella_line(m + y, K, c, m, s)
        closed = (0.5 * third_derivative(m) * (y**2 - s - mu3 * y / s)
                  + fourth_derivative / 6 * (y**3 - mu3 - mu4 * y / s))
        assert np.allclose(direct, closed, rtol=0, atol=1e-10)
assert fit_deviation < 1e-9

print(f"thermal energy kT = {kT:.6e} hartree at T = {temperature:.0f} K")
print(f"barrier h = {h:.4f} hartree = {h / kT:.3f} kT, a = {a:.1f} bohr")
print(f"bias constant K = {K_main:.3f} hartree/bohr^2")
print(f"largest deviation of line from weighted fit = {fit_deviation:.1e}"
      " (atomic units)")

# One window in full.
c = -0.6
m, s, mu3, mu4 = window_moments(K_main, c)
average = np.sum(window_weights(K_main, c) * gradient(grid))
at_mean = umbrella_line(m, K_main, c, m, s)
assert abs(average - at_mean) < 1e-11
print(f"window centre c = {c:.2f} bohr")
print(f"  mean m = {m:.6f} bohr")
print(f"  variance s = {s:.6e} bohr^2, width = {np.sqrt(s):.5f} bohr")
print(f"  third central moment = {mu3:.4e} bohr^3")
print(f"  fourth central moment = {mu4:.4e} bohr^4")
print(f"  kT/s = {kT / s:.6f} hartree/bohr^2")
print(f"  slope of line kT/s - K = {kT / s - K_main:.6f} hartree/bohr^2")
print(f"  line at mean -K(m-c) = {at_mean:.6e} hartree/bohr")
print(f"  quadrature average of A' = {average:.6e} hartree/bohr")
print(f"  local gradient A'(m) = {gradient(m):.6e} hartree/bohr")
print(f"  gap line - local = {at_mean - gradient(m):.4e} hartree/bohr")
print(f"  gap term A'''(m) s/2 = {0.5 * third_derivative(m) * s:.4e}"
      " hartree/bohr")
print(f"  gap term A'''' mu3/6 = {fourth_derivative * mu3 / 6:.4e}"
      " hartree/bohr")
single_gap = abs(at_mean - gradient(m))

# Combined mean force for two window spacings.
points = np.array([-1.2, -1.0, -0.8, -0.6, -0.4, -0.2, 0.0])
force_coarse = combined_force(points, K_main, coarse)
force_fine = combined_force(points, K_main, fine)
print("combined mean force in 1e-3 hartree/bohr:")
print("  x/bohr   exact    spacing 0.2   spacing 0.1 bohr")
for x, e, f1, f2 in zip(points, gradient(points), force_coarse, force_fine):
    print(f"  {x:5.2f}  {1e3 * e + 0.0:9.4f}  {1e3 * f1:10.4f}"
          f"  {1e3 * f2:10.4f}")
scan = np.linspace(-1.2, 1.2, 481)
error_coarse = np.max(np.abs(combined_force(scan, K_main, coarse)
                             - gradient(scan)))
error_fine = np.max(np.abs(combined_force(scan, K_main, fine)
                           - gradient(scan)))
assert error_fine < error_coarse
assert error_fine < single_gap
print(f"largest error for |x| <= 1.2 bohr, {len(coarse)} windows = "
      f"{error_coarse:.3e} hartree/bohr")
print(f"largest error for |x| <= 1.2 bohr, {len(fine)} windows = "
      f"{error_fine:.3e} hartree/bohr")

# Barrier from the integrated mean force.
path = np.linspace(-a, 0.0, 1001)
exact_barrier = free_energy(0.0) - free_energy(-a)
for centres in (coarse, fine):
    barrier = simpson(combined_force(path, K_main, centres), x=path)
    print(f"barrier, {len(centres)} windows = {barrier:.6f} hartree = "
          f"{barrier * to_kj_mol:.3f} kJ/mol, error "
          f"{100 * (barrier / exact_barrier - 1):.2f} %")
assert abs(barrier / exact_barrier - 1) < 0.02
print(f"exact barrier = {exact_barrier:.6f} hartree = "
      f"{exact_barrier * to_kj_mol:.3f} kJ/mol")

# Stiff bias: one window errs as 1/K, dense combined windows err far less.
stiff_constants = (1.6, 3.2)
gaps, combined_errors = [], []
for K in stiff_constants:
    m, s, _, _ = window_moments(K, 0.5)
    gaps.append(umbrella_line(m, K, 0.5, m, s) - gradient(m))
    leading = 0.5 * third_derivative(0.5) * kT / K
    assert abs(gaps[-1] / leading - 1) < 0.05
    centres = np.arange(-1.6, 1.6, 0.7 * np.sqrt(kT / K))
    difference = combined_force(scan, K, centres) - gradient(scan)
    combined_errors.append(np.max(np.abs(difference)))
    print(f"K = {K:.1f} hartree/bohr^2, {len(centres)} windows: gap at mean "
          f"(c = 0.5 bohr) {gaps[-1]:.3e},")
    print(f"  largest combined error {combined_errors[-1]:.3e} hartree/bohr")
gap_ratio = gaps[0] / gaps[1]
combined_ratio = combined_errors[0] / combined_errors[1]
assert abs(gap_ratio - 2.0) < 0.1
assert combined_ratio > 4.0
print(f"reduction on doubling K: single gap {gap_ratio:.3f}, "
      f"combined error {combined_ratio:.3f}")

# Central window: one peak for a strong bias, two for a soft one.
peak_counts = []
print(f"single-peak threshold 4h/a^2 = {4 * h / a**2:.3f} hartree/bohr^2")
print(f"exact slope A''(0) = {-4 * h / a**2:.5f} hartree/bohr^2")
for K in (K_main, K_soft):
    p = window_weights(K, 0.0)
    peaks = int(np.sum((p[1:-1] > p[:-2]) & (p[1:-1] > p[2:])))
    peak_counts.append(peaks)
    m, s, _, mu4 = window_moments(K, 0.0)
    print(f"central window, K = {K:.2f} hartree/bohr^2: peaks {peaks}, "
          f"width {np.sqrt(s):.4f} bohr,")
    print(f"  slope of line {kT / s - K:.5f} hartree/bohr^2, "
          f"mu4/s^2 = {mu4 / s**2:.3f} (Gaussian: 3)")
assert peak_counts == [1, 2]

print("no test failed")
```

Printed output:

```
thermal energy kT = 9.500435e-04 hartree at T = 300 K
barrier h = 0.0100 hartree = 10.526 kT, a = 1.0 bohr
bias constant K = 0.100 hartree/bohr^2
largest deviation of line from weighted fit = 2.9e-15 (atomic units)
window centre c = -0.60 bohr
  mean m = -0.729767 bohr
  variance s = 7.668180e-03 bohr^2, width = 0.08757 bohr
  third central moment = 8.2513e-05 bohr^3
  fourth central moment = 1.7817e-04 bohr^4
  kT/s = 0.123894 hartree/bohr^2
  slope of line kT/s - K = 0.023894 hartree/bohr^2
  line at mean -K(m-c) = 1.297668e-02 hartree/bohr
  quadrature average of A' = 1.297668e-02 hartree/bohr
  local gradient A'(m) = 1.364490e-02 hartree/bohr
  gap line - local = -6.6822e-04 hartree/bohr
  gap term A'''(m) s/2 = -6.7152e-04 hartree/bohr
  gap term A'''' mu3/6 = 3.3005e-06 hartree/bohr
combined mean force in 1e-3 hartree/bohr:
  x/bohr   exact    spacing 0.2   spacing 0.1 bohr
  -1.20   -21.1200    -21.1841    -21.2291
  -1.00     0.0000     -0.0023      0.0026
  -0.80    11.5200     11.5444     11.5158
  -0.60    15.3600     15.3549     15.3349
  -0.40    13.4400     13.5538     13.3881
  -0.20     7.6800      7.6906      7.6319
   0.00     0.0000      0.0000     -0.0000
largest error for |x| <= 1.2 bohr, 17 windows = 2.665e-04 hartree/bohr
largest error for |x| <= 1.2 bohr, 33 windows = 1.091e-04 hartree/bohr
barrier, 17 windows = 0.009984 hartree = 26.214 kJ/mol, error -0.16 %
barrier, 33 windows = 0.009973 hartree = 26.185 kJ/mol, error -0.27 %
exact barrier = 0.010000 hartree = 26.255 kJ/mol
K = 1.6 hartree/bohr^2, 188 windows: gap at mean (c = 0.5 bohr) 3.650e-05,
  largest combined error 2.318e-08 hartree/bohr
K = 3.2 hartree/bohr^2, 266 windows: gap at mean (c = 0.5 bohr) 1.803e-05,
  largest combined error 3.582e-09 hartree/bohr
reduction on doubling K: single gap 2.024, combined error 6.471
single-peak threshold 4h/a^2 = 0.040 hartree/bohr^2
exact slope A''(0) = -0.04000 hartree/bohr^2
central window, K = 0.10 hartree/bohr^2: peaks 1, width 0.1240 bohr,
  slope of line -0.03819 hartree/bohr^2, mu4/s^2 = 2.945 (Gaussian: 3)
central window, K = 0.03 hartree/bohr^2: peaks 2, width 0.4635 bohr,
  slope of line -0.02558 hartree/bohr^2, mu4/s^2 = 1.678 (Gaussian: 3)
no test failed
```
